# Localization length at the band centre of a uniformly disordered chain: verification in Python

```python
"""Band-centre localization length of a uniformly disordered chain.

Result under test: for hopping t and site energies uniform on [-W/2, W/2],
the inverse Lyapunov exponent at E = 0 tends for weak disorder to
    xi = 6 Gamma(1/4)^4 / pi^2 * t^2/W^2   (about 105 t^2/W^2),
while 96 t^2/W^2 follows from assuming a uniformly distributed phase.
Symbols: gamma = 1/xi per site; s2 = W^2/(12 t^2); theta = slow phase of
the wave on two neighbouring sites; q = E t/(variance of site energy).
In the chain functions all energies are in units of t.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, toeplitz
from scipy.optimize import brentq
from scipy.special import gamma as gamma_function, ellipk, ellipe


def uniform_disorder(width, count=120):
    nodes, weights = np.polynomial.legendre.leggauss(count)
    return width * nodes / 2, weights / 2


def chain_exponent(site, weight, energy=0.0, modes=64):
    """Lyapunov exponent and stationary phase moments, |energy| < 2.

    With energy = 2 cos(k), the amplitude a = psi_n - exp(-ik) psi_(n-1)
    only turns by k per site in a clean chain. For z = a/conj(a) one
    disordered site is a Moebius map analytic in the unit disk, so the
    moments <z^m> with m > 0 obey a closed linear system.
    """
    points = 512
    bloch_phase = np.arccos(energy / 2)
    z = np.exp(2j * np.pi * np.arange(points) / points)
    turned = np.exp(2j * bloch_phase) * z
    kick = 1j * site / (2 * np.sin(bloch_phase))
    column = kick[:, None]
    image = ((1 + column) * turned - column) / (1 - column + column * turned)
    power = np.ones_like(image)
    transfer = np.empty((modes, modes + 1), complex)
    for m in range(modes):
        power = power * image
        transfer[m] = np.fft.fft(weight @ power)[:modes + 1] / points
    moments = np.linalg.solve(np.eye(modes) - transfer[:, 1:],
                              transfer[:, 0])
    k = np.arange(1, modes + 1)
    ratio = kick / (1 - kick)
    series = (-1.0) ** (k + 1) / k * (weight @ ratio[:, None] ** k)
    series = series * np.exp(2j * bloch_phase * k)
    growth = weight @ np.log(np.abs(1 - kick))
    return growth + np.real(series @ moments), moments


def transmission_exponent(width, short, long, coupling=0.0, energy=0.0,
                          chains=10000, seed=7):
    """Slope of -<ln T>/2 with length, between clean leads.

    coupling = change of hopping per change of the two levels it joins.
    """
    rng = np.random.default_rng(seed)
    wave = np.exp(1j * np.arccos(energy / 2))
    outer = np.full(chains, wave)
    inner = np.ones(chains, complex)
    site = width * (rng.random(chains) - 0.5)
    hop_right = np.ones(chains)
    for n in range(1, long + 1):
        next_site = width * (rng.random(chains) - 0.5)
        hop_left = 1 + coupling * (site + next_site) / 2
        new = ((energy - site) * inner - hop_right * outer) / hop_left
        outer, inner = inner, new
        site, hop_right = next_site, hop_left
        if n == short:
            log_short = np.log(np.abs(outer - inner / wave))
    slope = (np.log(np.abs(outer - inner / wave)) - log_short) / (long - short)
    return slope.mean(), slope.std(ddof=1) / np.sqrt(chains)


def phase_moment(q, depth=60):
    """<exp(4i theta)> of the slow phase with energy offset q."""
    ratio = 0.0
    for m in range(depth, 0, -1):
        ratio = -(m - 0.5) / (6 * m - 4j * q + (m + 0.5) * ratio)
    return ratio


# Local moments of the slow phase, from two actual steps of the chain.
small = 0.02
s2 = small**2 / 12
u, w = uniform_disorder(small, 6)
first, second = np.meshgrid(u, u, indexing="ij")
joint = np.outer(w, w)
for theta in (0.2, 0.7, 1.3, 2.5):
    x, y = np.cos(theta), np.sin(theta)
    psi_before, psi_0 = -y, x
    psi_1 = -first * psi_0 - psi_before
    psi_2 = -second * psi_1 - psi_0
    x_new, y_new = -psi_2, psi_1
    turn = np.arctan2(x * y_new - y * x_new, x * x_new + y * y_new)
    log_growth = np.log(np.hypot(x_new, y_new))
    found = np.array([np.sum(joint * f) for f in (turn, turn**2, log_growth)])
    c4, s4 = np.cos(4 * theta), np.sin(4 * theta)
    expected = s2 / 4 * np.array([-s4, 3 + c4, 1 + c4])
    assert np.max(np.abs(found - expected)) < 1e-3 * s2

# Stationary density against the discrete chain, and the closed form.
norm = quad(lambda a: (3 + np.cos(a))**-0.5, 0, np.pi)[0]
cos4 = quad(lambda a: np.cos(a) * (3 + np.cos(a))**-0.5, 0, np.pi)[0] / norm
cos8 = quad(lambda a: np.cos(2*a) * (3 + np.cos(a))**-0.5, 0, np.pi)[0] / norm
elliptic_cos4 = 4 * ellipe(0.5) / ellipk(0.5) - 3
assert abs(cos4 - elliptic_cos4) < 1e-10
weak_w = 0.1
weak_s2 = weak_w**2 / 12
gamma_weak, moments = chain_exponent(*uniform_disorder(weak_w))
# The discrete chain differs from the diffusion limit at order s2.
assert abs(moments[1].real - cos4) < 3 * weak_s2
assert abs(moments[3].real - cos8) < 3 * weak_s2

# Weak-disorder coefficient: extrapolation cancels the first correction.
coefficient = 6 * gamma_function(0.25)**4 / np.pi**2
gamma_double = chain_exponent(*uniform_disorder(2 * weak_w))[0]
limit = 3 / (4 * gamma_weak / weak_w**2 - gamma_double / (2 * weak_w)**2)
assert abs(limit / coefficient - 1) < 1e-4
binary = []
for width in (weak_w, 2 * weak_w):
    levels = np.array([-1.0, 1.0]) * width / np.sqrt(12)
    binary.append(chain_exponent(levels, np.full(2, 0.5))[0] / width**2)
binary_limit = 3 / (4 * binary[0] - binary[1])
assert abs(binary_limit / coefficient - 1) < 1e-4

# Energy crossover near the centre and the ordinary law away from it.
for q in (0.5, 1.5, 4.0):
    g = chain_exponent(*uniform_disorder(weak_w), energy=q * weak_s2)[0]
    assert abs(8 * g / weak_s2 - 1 - phase_moment(q).real) < 3 * weak_s2
away = {}
for energy in (0.1, 0.5, 1.0):
    g = chain_exponent(*uniform_disorder(weak_w), energy=energy)[0]
    fewer = chain_exponent(*uniform_disorder(weak_w), energy=energy,
                           modes=40)[0]
    assert abs(fewer / g - 1) < 1e-4, (energy, fewer, g)
    away[energy] = weak_w**2 / g
    error = away[energy] / (96 - 24 * energy**2) - 1
    assert abs(error) < 3e-3, (energy, away[energy])
q_half = brentq(lambda q: phase_moment(q).real - cos4 / 2, 0.1, 10)

# Scattering definition: mean log transmission of random chains.
mc_gamma, mc_error = transmission_exponent(1.0, 800, 2800)
gamma_one = chain_exponent(*uniform_disorder(1.0))[0]
assert abs(mc_gamma - gamma_one) < 4.5 * mc_error + 1e-3 * gamma_one
assert 1 / 96 - mc_gamma > 10 * mc_error
mc_off, mc_off_error = transmission_exponent(1.0, 800, 2800, energy=1.0)
gamma_off = chain_exponent(*uniform_disorder(1.0), energy=1.0)[0]
assert abs(mc_off - gamma_off) < 4.5 * mc_off_error + 1e-3 * gamma_off

# Worked example: miniband of a GaAs/AlGaAs superlattice. Lengths are in nm,
# the barrier height in eV and the level spread in meV.
well, barrier, height = 6.5, 2.5, 0.25
mass_well, mass_barrier = 0.067, 0.090
spread = 10.0
period = well + barrier
kinetic = const.hbar**2 / (2 * const.m_e) / const.e * 1e18
bloch = 2 * np.pi * np.arange(32) / 32


def miniband(a=well, v=height, m_a=mass_well):
    """Lowest miniband energies (meV) on the Bloch-phase grid."""
    def cosine(e):
        k = np.sqrt(m_a * e / kinetic)
        kappa = np.sqrt(mass_barrier * (v - e) / kinetic)
        r = kappa * m_a / (k * mass_barrier)
        return (np.cos(k * a) * np.cosh(kappa * barrier)
                + (r - 1 / r) / 2 * np.sin(k * a) * np.sinh(kappa * barrier))
    grid = np.arange(0.001, 0.99 * v, 0.0005)
    top = grid[np.flatnonzero(cosine(grid) < -1)[0]]
    return 1e3 * np.array([brentq(lambda e: cosine(e) - np.cos(p),
                                  0.001, top, xtol=1e-13) for p in bloch])


def harmonics(band):
    return (band.mean(), abs(np.mean(band * np.cos(bloch))),
            np.mean(band * np.cos(2 * bloch)))


band = miniband()
centre, hop, hop_second = harmonics(band)
# Independent band energies from plane waves, mass step included.
waves = np.arange(-40, 41)
order = np.arange(len(waves))
shape = well / period * np.sinc(order * well / period)
mass_row = (mass_well - mass_barrier) * shape
mass_row[0] += mass_barrier
potential_row = -height * shape
potential_row[0] += height
inverse_mass = np.linalg.inv(toeplitz(mass_row))
for index in (0, 8, 16):
    wavevector = (bloch[index] + 2 * np.pi * waves) / period
    matrix = (kinetic * wavevector[:, None] * inverse_mass * wavevector
              + toeplitz(potential_row))
    lowest = 1e3 * eigh(matrix, eigvals_only=True, subset_by_index=[0, 0])[0]
    assert abs(lowest - band[index]) < 0.05

ratio = spread / hop
example = uniform_disorder(ratio)
gamma_example = chain_exponent(*example)[0]
coarse = chain_exponent(*example, modes=40)[0]
assert abs(coarse / gamma_example - 1) < 1e-4
xi_96, xi_105, xi_full = 96 / ratio**2, coefficient / ratio**2, 1/gamma_example
mc_example, mc_example_error = transmission_exponent(ratio, 300, 1300)
assert (abs(mc_example - gamma_example)
        < 4.5 * mc_example_error + 1e-3 * gamma_example)
half_width = q_half * spread**2 / 12 / hop

# Sizes of neglected effects.
step = 5.0
upper = harmonics(miniband(v=height + step / 1e3))
lower = harmonics(miniband(v=height - step / 1e3))
level_slope = (upper[0] - lower[0]) / (2 * step)
hop_slope = (upper[1] - lower[1]) / (2 * step)
coupling = -hop_slope / (1 - level_slope)
mc_coupled = transmission_exponent(ratio, 300, 1300, coupling)[0]
coupled_change = 100 * (mc_example / mc_coupled - 1)
nonparabolic = 0.6
hop_heavy = harmonics(miniband(
    m_a=mass_well * (1 + nonparabolic * centre / 1e3)))[1]
monolayer = 0.28
monolayer_shift = harmonics(miniband(a=well + monolayer))[0] - centre
thermal = {T: 1e3 * const.k * T / const.e for T in (4, 300)}
xi_thermal = 1 / chain_exponent(*example, energy=thermal[4] / hop)[0]
scatter_time = 1e-12
broadening = 1e3 * const.hbar / scatter_time / const.e
velocity = 2 * hop * 1e-3 * const.e * period * 1e-9 / const.hbar
path = velocity * scatter_time * 1e9
field = half_width * 1e-3 / (xi_full * period * 1e-7) / 1e3


def show(label, value, digits, unit=""):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("phase average <cos 4theta>, stationary density", cos4, 5)
show("same, discrete chain at W/t = 0.1", moments[1].real, 5)
show("<cos 8theta>, stationary density", cos8, 5)
show("gamma t^2/variance, uniform phase", 1 / 8, 5)
show("gamma t^2/variance, true phase", 12 / coefficient, 5)
show("xi W^2/t^2 at E=0, closed form", coefficient, 3)
show("xi W^2/t^2 at E=0, discrete chain, W to 0", limit, 3)
show("xi W^2/t^2 at E=0, two-valued disorder, W to 0", binary_limit, 3)
show("excess of xi over the 96 law", 100 * (coefficient / 96 - 1), 2, "%")
for energy, value in away.items():
    show(f"xi W^2/t^2 at E/t={energy}, W/t=0.1", value, 2)
for width in (0.5, 1.0, 2.0):
    g = chain_exponent(*uniform_disorder(width))[0]
    show(f"xi W^2/t^2 at E=0, W/t={width}", width**2 / g, 2)
show("xi W^2/t^2 from transmission, W/t=1", 1 / mc_gamma, 2)
show("  its standard error", mc_error / mc_gamma**2, 2)
show("offset halving the correction, E t/W^2", q_half / 12, 4)
print("EXAMPLE: GaAs/AlGaAs superlattice, rough typical inputs")
print(f"well, barrier, period: {well}, {barrier}, {period} nm")
print(f"barrier height: {height} eV; masses: {mass_well}, {mass_barrier} m_e")
show("miniband mean energy above well bottom", centre, 2, "meV")
show("miniband width", band.max() - band.min(), 2, "meV")
show("hopping t", hop, 3, "meV")
show("level spread W", spread, 1, "meV")
show("W/t", ratio, 3)
for name, xi in (("96 law", xi_96), ("105 law", xi_105),
                 ("finite disorder", xi_full)):
    print(f"xi, {name}: {xi:.2f} periods = {xi * period:.1f} nm")
    print(f"  exp<ln T>, 100 periods: {np.exp(-200 / xi):.2e}")
show("xi from transmission", 1 / mc_example, 2, "periods")
show("  its standard error", mc_example_error / mc_example**2, 2, "periods")
show("anomaly half-width, weak-disorder law", half_width, 2, "meV")
print("NEGLECTED EFFECTS")
show("second-neighbour hopping", hop_second, 3, "meV")
show("quarter-wave energy shift from it alone", -2 * hop_second, 3, "meV")
show("hopping change per level change, well depth varied", coupling, 4)
show("  resulting change of xi, within sampling error", coupled_change, 2, "%")
show("nonparabolicity input (rough)", nonparabolic, 1, "1/eV")
show("  hopping, well mass alone set at mean energy", hop_heavy, 3, "meV")
show(f"level shift, all wells {monolayer} nm wider", monolayer_shift, 2, "meV")
show("kT at 4 K", thermal[4], 3, "meV")
show("  xi at that energy offset", xi_thermal, 2, "periods")
show("kT at 300 K", thermal[300], 2, "meV")
show("scattering time input (rough)", scatter_time * 1e12, 1, "ps")
show("  level broadening hbar/tau", broadening, 3, "meV")
show("  path at band-centre velocity of the chain", path, 1, "nm")
show("field tilting xi by the half-width", field, 4, "kV/cm")
print("no test failed")
```

Output:

```
phase average <cos 4theta>, stationary density: -0.08611
same, discrete chain at W/t = 0.1: -0.08609
<cos 8theta>, stationary density: 0.01109
gamma t^2/variance, uniform phase: 0.12500
gamma t^2/variance, true phase: 0.11424
xi W^2/t^2 at E=0, closed form: 105.045
xi W^2/t^2 at E=0, discrete chain, W to 0: 105.045
xi W^2/t^2 at E=0, two-valued disorder, W to 0: 105.045
excess of xi over the 96 law: 9.42 %
xi W^2/t^2 at E/t=0.1, W/t=0.1: 95.75
xi W^2/t^2 at E/t=0.5, W/t=0.1: 89.99
xi W^2/t^2 at E/t=1.0, W/t=0.1: 71.99
xi W^2/t^2 at E=0, W/t=0.5: 104.82
xi W^2/t^2 at E=0, W/t=1.0: 104.16
xi W^2/t^2 at E=0, W/t=2.0: 102.43
xi W^2/t^2 from transmission, W/t=1: 104.44
  its standard error: 0.24
offset halving the correction, E t/W^2: 0.1194
EXAMPLE: GaAs/AlGaAs superlattice, rough typical inputs
well, barrier, period: 6.5, 2.5, 9.0 nm
barrier height: 0.25 eV; masses: 0.067, 0.09 m_e
miniband mean energy above well bottom: 55.55 meV
miniband width: 23.22 meV
hopping t: 5.744 meV
level spread W: 10.0 meV
W/t: 1.741
xi, 96 law: 31.67 periods = 285.0 nm
  exp<ln T>, 100 periods: 1.81e-03
xi, 105 law: 34.66 periods = 311.9 nm
  exp<ln T>, 100 periods: 3.12e-03
xi, finite disorder: 33.92 periods = 305.3 nm
  exp<ln T>, 100 periods: 2.75e-03
xi from transmission: 33.89 periods
  its standard error: 0.06 periods
anomaly half-width, weak-disorder law: 2.08 meV
NEGLECTED EFFECTS
second-neighbour hopping: 0.455 meV
quarter-wave energy shift from it alone: -0.910 meV
hopping change per level change, well depth varied: 0.0205
  resulting change of xi, within sampling error: -0.05 %
nonparabolicity input (rough): 0.6 1/eV
  hopping, well mass alone set at mean energy: 5.585 meV
level shift, all wells 0.28 nm wider: -3.00 meV
kT at 4 K: 0.345 meV
  xi at that energy offset: 33.84 periods
kT at 300 K: 25.85 meV
scattering time input (rough): 1.0 ps
  level broadening hbar/tau: 0.658 meV
  path at band-centre velocity of the chain: 157.1 nm
field tilting xi by the half-width: 0.0681 kV/cm
no test failed
```
